# Why Shrinking a Quantum Dot Does Not Raise Its Oscillator Strength: verification in Python

```python
# Result under test: the band-edge oscillator strength of one spherical dot is
#   f = 2 E_P K / E,   K = |integral Psi(r,r) d3r|^2,
# with K -> 1 for R << a (strong confinement) and
# K -> (8/pi^2)(R/a)^3 for R >> a (weak confinement).
# E_P: 2|p_cv|^2/m0, E: transition energy, Psi: normalized pair envelope,
# R: dot radius, a = eps/mu: exciton Bohr radius, mu: reduced mass.
# Atomic units inside; nm and eV in the printed example.
import numpy as np
from numpy.polynomial.legendre import leggauss, Legendre
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn
from scipy import constants as sc

pi = np.pi
HA = sc.physical_constants['Hartree energy in eV'][0]
NM = sc.physical_constants['Bohr radius'][0] * 1e9

# rough typical CdSe-like parameters
gap_eV, me, mh, eps, EP_eV = 1.75, 0.13, 0.45, 9.0, 18.0
barrier_eV, m_out = 3.0, 1.0
radii_nm = np.array([1.5, 2.0, 2.5, 3.0])
mu = me * mh / (me + mh)
a_nm = eps / mu * NM
pair_unit_eV = HA * mu / eps**2


def unit_gauss(n):
    x, w = leggauss(n)
    return 0.5 * (x + 1), 0.5 * w


def radial_set(r, deg):
    """Hard-wall radial functions times Legendre polynomials, and slopes."""
    F = np.sinc(r)
    dF = (np.cos(pi * r) - F) / r
    val, der = [], []
    for i in range(deg + 1):
        P = Legendre.basis(i)
        p, dp = P(2 * r * r - 1), P.deriv()(2 * r * r - 1)
        val.append(F * p)
        der.append(dF * p + F * 4 * r * dp)
    return val, der


def pair_state(X, deg):
    """Ground pair at R/a = X: energy in units of mu/eps^2, and K."""
    g, gw = unit_gauss(24)
    A, t, s = [q.ravel() for q in np.meshgrid(g, g, g, indexing='ij')]
    w3 = np.einsum('i,j,k->ijk', gw, gw, gw).ravel()
    small = A * t
    dist = A * (1 - t) + 2 * small * s
    w = w3 * 8 * pi**2 * A * small * dist * A * 2 * small
    r1, r2 = np.r_[A, small], np.r_[small, A]
    d, w = np.r_[dist, dist], np.r_[w, w]
    U, dU = radial_set(r1, deg)
    V, dV = radial_set(r2, deg)
    ex = np.exp(-X * d)
    W = [ex, X * d * ex, (X * d)**2 * ex]
    dW = [-X * ex, X * (1 - X * d) * ex, X * (2 * X * d - (X * d)**2) * ex]
    idx = [(i, j, k) for i in range(deg + 1)
           for j in range(deg + 1 - i) for k in range(3)]
    f = np.array([U[i] * V[j] * W[k] for i, j, k in idx])
    f1 = np.array([dU[i] * V[j] * W[k] for i, j, k in idx])
    f2 = np.array([U[i] * dV[j] * W[k] for i, j, k in idx])
    f3 = np.array([U[i] * V[j] * dW[k] for i, j, k in idx])
    b1, b2 = mu / me, mu / mh
    c1 = (r1**2 + d**2 - r2**2) / (2 * r1 * d)
    c2 = (r2**2 + d**2 - r1**2) / (2 * r2 * d)
    S = (f * w) @ f.T
    coul = (f * (w / d)) @ f.T
    cross = (f3 * w) @ (f1 * (c1 * b1) + f2 * (c2 * b2)).T
    T = (b1 * (f1 * w) @ f1.T + b2 * (f2 * w) @ f2.T
         + (b1 + b2) * (f3 * w) @ f3.T + cross + cross.T)
    H = 0.5 * T / X**2 - coul / X
    nrm = 1 / np.sqrt(np.diag(S))
    sv, sU = eigh(S * np.outer(nrm, nrm))
    keep = sv > 1e-10
    Y = nrm[:, None] * sU[:, keep] / np.sqrt(sv[keep])
    Hy = Y.T @ H @ Y
    ev, vec = eigh(0.5 * (Hy + Hy.T))
    coef = Y @ vec[:, 0]
    x, xw = unit_gauss(40)
    Q, _ = radial_set(x, deg)
    contact = np.array([np.sum(4 * pi * x**2 * xw * Q[i] * Q[j])
                        if k == 0 else 0.0 for i, j, k in idx])
    return ev[0], float(coef @ contact)**2


# --- strong limit: energy from a separate radial Coulomb integral, K -> 1
x, xw = unit_gauss(60)
J = 2 * np.sum(xw * 2 * np.sin(pi * x)**2 / x
               * (x - np.sin(2 * pi * x) / (2 * pi)))
E05, K05 = pair_state(0.05, 4)
E10, K10 = pair_state(0.10, 4)
J_pair = -(E05 - pi**2 / (2 * 0.05**2)) * 0.05
assert abs(J_pair - J) < 0.02
assert 1 < K05 < 1.1
assert abs((K10 - 1) / (K05 - 1) - 2) < 0.2

# --- weak limit: the cube root of K must grow linearly with the known slope
# (tolerance: surface-layer terms of relative order (a/R)^2 remain)
E6, K6 = pair_state(6.0, 6)
E9, K9 = pair_state(9.0, 6)
K9_low = pair_state(9.0, 5)[1]
slope = (K9**(1 / 3) - K6**(1 / 3)) / 3
slope_law = (8 / pi**2)**(1 / 3)
assert abs(K9_low / K9 - 1) < 0.04
assert abs(slope / slope_law - 1) < 0.12


# --- two-band wire: full diagonalization and position operator
def wire_strength(L, Eg=1.0, m1=0.5, m2=1.0, v=0.02, n=200):
    """f E / E_P for one spin, from the dipole of the full eigenstates."""
    h = L / (n + 1)
    one = np.eye(n)
    up, dn = np.eye(n, k=1), np.eye(n, k=-1)
    T = (2 * one - up - dn) / (2 * h * h)
    D = (up - dn) / (2 * h)
    H = np.block([[Eg * one + T / m1, v * D], [-v * D, -T / m2]])
    e, c = eigh(H)
    pos = np.tile(h * np.arange(1, n + 1) - L / 2, 2)
    dip = c[:, n] @ (pos * c[:, n - 1])
    E = e[n] - e[n - 1]
    return (2 * E * dip**2) * E / (2 * v**2)


def mixing_factor(p2, e_low, e_mix, Eg, m1, m2):
    """Square of the momentum amplitude reduced by first-order mixing.

    Weak coupling only: m1 and m2 are taken as remote-band masses, which
    stand for the band-edge masses only if E_P/Eg is far below 1/m1 and 1/m2.
    """
    D1 = Eg + e_low / m1 + e_mix / m2
    D2 = Eg + e_mix / m1 + e_low / m2
    return (1 - np.sum(p2 * (1 / (m2 * D1) + 1 / (m1 * D2))))**2


n_even = np.arange(2, 4001, 2)
L_short, L_long = 10.0, 80.0
wire_short, wire_long = wire_strength(L_short), wire_strength(L_long)
wire_law = mixing_factor((4 * n_even / (L_short * (n_even**2 - 1)))**2,
                         pi**2 / (2 * L_short**2),
                         (n_even * pi / L_short)**2 / 2, 1.0, 0.5, 1.0)
assert abs(wire_long - 1) < 0.02
assert abs(wire_short - wire_law) < 0.005
assert wire_short < 0.9

# --- band mixing in the sphere: P-level roots and momentum elements
roots = np.array([brentq(lambda q: spherical_jn(1, q), n * pi, (n + 1) * pi)
                  for n in range(1, 401)])
p2_unit = (2 * pi * roots / (np.sqrt(3) * (roots**2 - pi**2)))**2
assert abs(p2_unit.sum() / (pi**2 / 3) - 1) < 0.005


# --- finite barriers: matching formula, checked on a radial grid
def well_root(R, m, V):
    def kappa(q):
        return np.sqrt(max(2 * m_out * (V - q * q / (2 * m * R * R)), 0))

    def match(q):
        return (q / np.tan(q) - 1) / m + (kappa(q) * R + 1) / m_out
    top = min(pi - 1e-9, R * np.sqrt(2 * m * V) * (1 - 1e-12))
    q = brentq(match, 1e-6, top)
    return q, kappa(q)


def leakage(R, V):
    """Squared electron-hole overlap and lowering of the pair energy."""
    (q1, k1), (q2, k2) = well_root(R, me, V), well_root(R, mh, V)

    def prod(qa, ka, qb, kb):
        return (R * np.sum(xw * np.sin(qa * x) * np.sin(qb * x))
                + np.sin(qa) * np.sin(qb) / (ka + kb))
    ov2 = prod(q1, k1, q2, k2)**2 / (prod(q1, k1, q1, k1)
                                     * prod(q2, k2, q2, k2))
    drop = ((pi**2 - q1**2) / me + (pi**2 - q2**2) / mh) / (2 * R * R)
    return ov2, drop


def grid_well(R, m, V, n_in=1000):
    h = R / n_in
    n = 3 * n_in
    r = (np.arange(n) + 0.5) * h
    edge = np.arange(n + 1) * h
    inv_m = np.where(np.arange(n + 1) < n_in, 1 / m, 1 / m_out)
    inv_m[n_in] = 2 / (m + m_out)
    flux = edge**2 * inv_m / (2 * h * h)
    diag = (flux[1:] + flux[:-1]) / r**2 + np.where(r > R, V, 0)
    off = -flux[1:-1] / (r[1:] * r[:-1])
    e, v = eigh_tridiagonal(diag, off, select='i', select_range=(0, 0))
    return e[0], v[:, 0]


R_test, V_bar = radii_nm[0] / NM, barrier_eV / HA
ge, ve = grid_well(R_test, me, V_bar)
gh, vh = grid_well(R_test, mh, V_bar)
ov_test, drop_test = leakage(R_test, V_bar)
drop_grid = pi**2 / (2 * mu * R_test**2) - ge - gh
assert abs((ve @ vh)**2 - ov_test) < 2e-3
assert abs(drop_grid - drop_test) * HA < 5e-3


# --- anisotropic hole mass in a hard sphere of unit radius
def spheroid_mass(mt, mz):
    g, gw = unit_gauss(24)
    r, c = [q.ravel() for q in np.meshgrid(g, g, indexing='ij')]
    w = np.outer(gw, gw).ravel() * 4 * pi * r**2
    z, rho = r * c, r * np.sqrt(1 - c * c)
    b, bt, bz = [], [], []
    for i in range(5):
        for j in range(5 - i):
            m = rho**(2 * i) * z**(2 * j)
            b.append((1 - r * r) * m)
            bt.append(m * (-2 * rho + (1 - r * r) * 2 * i / rho))
            bz.append(m * (-2 * z + (1 - r * r) * 2 * j / z))
    b, bt, bz = np.array(b), np.array(bt), np.array(bz)
    T = 0.5 * ((bt * w) @ bt.T / mt + (bz * w) @ bz.T / mz)
    e, v = eigh(T, (b * w) @ b.T)
    return e[0], v[:, 0] @ b, w


e_iso, F_iso, w_sph = spheroid_mass(1.0, 1.0)
mz_hole = 2 * mh
_, F_ani, _ = spheroid_mass(mh, mz_hole)
assert abs(e_iso - pi**2 / 2) < 1e-4
aniso_ov2 = np.sum(w_sph * F_iso * F_ani)**2
assert aniso_ov2 < 1

# --- weight of the fourfold valence edge for light along x
lev = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    lev[i, j, k], lev[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * lev[k], pauli[k] / 2) for k in range(3))
so_e, so_v = eigh(LS)
upper = so_v[:, so_e > 0]
assert upper.shape[1] == 4
edge_weight = np.sum(abs(upper[:2])**2)

# --- worked example
# The mixing factor is only formal here: E_P/gap = 10.3 exceeds 1/me = 7.7,
# so its weak-coupling formula does not estimate band mixing in these dots.
# With the barrier factor alone the f ratio, 1.5 over 3.0 nm, is about 0.59.
rows = []
for R_nm in radii_nm:
    R = R_nm / NM
    e_pair, K = pair_state(R_nm / a_nm, 4)
    E = gap_eV + e_pair * pair_unit_eV
    f = 2 * EP_eV * K / E
    ov2, drop = leakage(R, V_bar)
    mix = mixing_factor(p2_unit / R**2, pi**2 / (2 * R * R),
                        roots**2 / (2 * R * R), gap_eV / HA, me, mh)
    leak = ov2 * E / (E - drop * HA)
    rows.append([R_nm, R_nm / a_nm, E, K, 2 * EP_eV / E, f,
                 f / (4 * pi * R_nm**3 / 3), ov2, drop * HA, leak, mix,
                 f * leak * mix])
tab = np.array(rows)
assert np.all(np.diff(tab[:, 5]) > 0)      # strength falls on shrinking
assert np.all(np.diff(tab[:, 6]) < 0)      # strength per volume rises
assert np.all(np.diff(tab[:, 11]) > 0)     # also with both factors applied
vol_ratio = (radii_nm[-1] / radii_nm[0])**3
assert tab[-1, 5] / tab[0, 5] < 0.5 * vol_ratio

eps_opt, eps_host, temp = 6.0, 2.25, 300.0
local2 = (3 * eps_host / (eps_opt + 2 * eps_host))**2
hole_gap = (roots[0]**2 - pi**2) / (2 * mh * (radii_nm[-1] / NM)**2) * HA
kT = sc.k * temp / sc.e

print(f"Inputs: gap {gap_eV} eV, E_P {EP_eV} eV, eps {eps}")
print(f"Masses (m0): electron {me}, hole {mh}, reduced {mu:.4f}")
print(f"Exciton Bohr radius a = {a_nm:.3f} nm")
print(f"Pair energy unit mu/eps^2 = {pair_unit_eV:.5f} eV")
print(f"Coulomb coefficient J: integral {J:.4f}, pair {J_pair:.4f}")
print(f"K at R/a=0.05: {K05:.4f}; at 0.10: {K10:.4f}")
print(f"Linear coefficient (K-1)a/R at 0.05: {(K05 - 1) / 0.05:.3f}")
print(f"K at R/a=6: {K6:.1f}; at 9: {K9:.1f}")
print(f"Bare volume law at 6: {8 / pi**2 * 216:.1f};"
      f" at 9: {8 / pi**2 * 729:.1f}")
print(f"Slope of K^(1/3): pair {slope:.4f}, law {slope_law:.4f}")
print(f"Basis change of K at R/a=9: {100 * (K9_low / K9 - 1):.2f} %")
print("Wire: gap 1 Ha, masses 0.5 and 1 m0, velocity element 0.02 au")
print(f"Wire f E/E_P, length {L_long:.0f} bohr: {wire_long:.4f}")
print(f"Wire f E/E_P, length {L_short:.0f} bohr: {wire_short:.4f},"
      f" mixing formula {wire_law:.4f}")
print("R(nm)  R/a    E(eV)   K      2E_P/E  f      f/V(nm^-3)")
for q in tab:
    print(f"{q[0]:.1f}   {q[1]:.3f}  {q[2]:.3f}  {q[3]:.3f}"
          f"  {q[4]:.2f}  {q[5]:.2f}  {q[6]:.3f}")
print("Ratios, 1.5 nm dot over 3.0 nm dot:")
for name, col in [("E", 2), ("K", 3), ("2E_P/E", 4), ("f", 5), ("f/V", 6)]:
    print(f"  {name}: {tab[0, col] / tab[-1, col]:.3f}")
print(f"  volume: {1 / vol_ratio:.3f}")
print(f"Barriers {barrier_eV} eV, outside mass {m_out} m0")
print("R(nm) overlap^2 E-drop(eV) barrier-factor mixing-factor f-formal")
for q in tab:
    print(f"{q[0]:.1f}   {q[7]:.4f}   {q[8]:.3f}   {q[9]:.3f}"
          f"   {q[10]:.3f}   {q[11]:.2f}")
print(f"Formal f ratio with weak-coupling mixing (not valid here), 1.5 over 3.0 nm: {tab[0, 11] / tab[-1, 11]:.3f}")
print(f"Hole masses {mh}, {mz_hole} m0: overlap^2 {aniso_ov2:.4f}")
print(f"Fourfold valence edge weight: {edge_weight:.4f} (two-band: 2)")
print(f"Local-field factor squared: {local2:.3f}"
      f" (eps {eps_opt} in {eps_host})")
print(f"One-band hole 1S-1P spacing at 3.0 nm: {hole_gap:.4f} eV")
print(f"kT at {temp:.0f} K: {kT:.4f} eV")
print("PASS")
```

Running it gives:

```
Inputs: gap 1.75 eV, E_P 18.0 eV, eps 9.0
Masses (m0): electron 0.13, hole 0.45, reduced 0.1009
Exciton Bohr radius a = 4.722 nm
Pair energy unit mu/eps^2 = 0.03388 eV
Coulomb coefficient J: integral 1.7861, pair 1.7938
K at R/a=0.05: 1.0506; at 0.10: 1.1038
Linear coefficient (K-1)a/R at 0.05: 1.011
K at R/a=6: 120.4; at 9: 436.7
Bare volume law at 6: 175.1; at 9: 590.9
Slope of K^(1/3): pair 0.8829, law 0.9324
Basis change of K at R/a=9: -0.02 %
Wire: gap 1 Ha, masses 0.5 and 1 m0, velocity element 0.02 au
Wire f E/E_P, length 80 bohr: 0.9910
Wire f E/E_P, length 10 bohr: 0.6816, mixing formula 0.6817
R(nm)  R/a    E(eV)   K      2E_P/E  f      f/V(nm^-3)
1.5   0.318  3.211  1.371  11.21  15.38  1.088
2.0   0.424  2.534  1.525  14.21  21.67  0.647
2.5   0.529  2.227  1.697  16.17  27.43  0.419
3.0   0.635  2.063  1.888  17.45  32.94  0.291
Ratios, 1.5 nm dot over 3.0 nm dot:
  E: 1.556
  K: 0.726
  2E_P/E: 0.643
  f: 0.467
  f/V: 3.734
  volume: 0.125
Barriers 3.0 eV, outside mass 1.0 m0
R(nm) overlap^2 E-drop(eV) barrier-factor mixing-factor f-formal
1.5   0.9303   0.906   1.296   0.632   12.60
2.0   0.9340   0.439   1.130   0.707   17.32
2.5   0.9409   0.246   1.058   0.768   22.28
3.0   0.9482   0.152   1.023   0.814   27.44
Formal f ratio with weak-coupling mixing (not valid here), 1.5 over 3.0 nm: 0.459
Hole masses 0.45, 0.9 m0: overlap^2 0.9978
Fourfold valence edge weight: 1.3333 (two-band: 2)
Local-field factor squared: 0.413 (eps 6.0 in 2.25)
One-band hole 1S-1P spacing at 3.0 nm: 0.0971 eV
kT at 300 K: 0.0259 eV
PASS
```
